# Hemispherical Radiative Cooling Power: Sine-Squared Quadrature and Its Grazing Limit

## The result

A flat emitter at temperature $T_s$ faces an atmosphere at temperature $T_a$. Let $\theta$ be the zenith angle, $\mu=\cos\theta$ and $u=\sin^2\theta$, so that $\mu=\sqrt{1-u}$. The net radiative cooling power per unit area, positive when the emitter loses heat, is

$$P=\int_0^1 du\;\varepsilon(\mu)\Big[M(T_s)-\sum_b M_b(T_a)\big(1-e^{-\tau_b/\mu}\big)\Big]. \tag{1}$$

Here $\varepsilon$ is the directional emissivity, $M(T)=\sigma T^4$ the blackbody exitance, $M_b$ its part in spectral band $b$, and $\tau_b$ the zenith optical depth of that band. The variable $u$ absorbs the projected solid angle completely, and an $N$-node Gauss–Legendre rule in $u$ needs no further angular weight.

Whether the integrand is smooth at grazing directions depends on the temperatures. If $\varepsilon\simeq a_1\mu$ as $\mu\to0$ and every $\tau_b>0$, the error (rule minus exact value) at large $N$ is

$$\delta P_N\simeq \frac{a_1C\,[M(T_s)-M(T_a)]}{(N+\frac12)^3},\qquad C=0.10296. \tag{2}$$

At $T_s=T_a$ this term vanishes and the error falls faster than any power of $1/N$. At unequal temperatures the cure is to place the Gauss nodes in $\mu$, with weight $2\mu$.

## From radiance to a flat angular weight

The emitter is opaque and in local equilibrium, and radiation is unpolarised. By reciprocity its directional absorptivity equals $\varepsilon$, taken here as independent of wavelength. The atmosphere is plane-parallel, isothermal and non-scattering, with nothing entering from above. Sunlight, conduction and convection are left out.

Along a slanted ray the optical depth is $\tau/\mu$. With $t$ measured along the ray, the radiance obeys $dI/dt=B-I$, where $B$ is the blackbody radiance at $T_a$. Starting from $I=0$ at the top, it arrives as

$$I=B(T_a)\,(1-e^{-\tau/\mu}).$$

The surface emits $\varepsilon B(T_s)$ and absorbs $\varepsilon I$. A surface element presents its projected area to each direction, so the net flux carries the weight $\mu\,d\Omega$. Integrating over azimuth gives

$$\mu\,d\Omega\to2\pi\sin\theta\cos\theta\,d\theta=\pi\,du,$$

because $du=2\sin\theta\cos\theta\,d\theta$. Equal steps in $u$ thus carry equal projected solid angle. Since blackbody radiance is isotropic, $\pi B$ integrated over a band is $M_b$, and (1) follows.

At $T_s=T_a$ the bracket in (1) reduces to $\sum_bM_be^{-\tau_b/\mu}$. The emitter then cools only through what the air fails to return.

## What goes wrong with one direction

The simplest scheme evaluates the bracket at the zenith and treats the whole hemisphere alike. Take round model parameters: refractive index $m=1.5+0.1i$, a window from 8 to 13 µm with $\tau=0.2$, and $\tau=3$ elsewhere. At 300 K the window holds 147.965 W/m² of blackbody exitance and the rest of the spectrum 311.335 W/m². With normal emissivity 0.95847 and zenith transmittances 0.8187 and 0.0498,

$$P_{\rm zenith}=0.95847\,(147.965\times0.8187+311.335\times0.0498)\approx131\ {\rm W/m^2}.$$

The converged value of (1) is 101.74 W/m², so the zenith estimate is 29% too high. Slanted rays cross more air, and the surface also emits less along them.

For a black emitter the angular average of the transmittance is known. With $du\to2\mu\,d\mu$ and then $v=1/\mu$,

$$\int_0^1 2\mu\,e^{-\tau/\mu}d\mu=2\int_1^\infty\frac{e^{-\tau v}}{v^3}dv=2E_3(\tau).$$

This gives 0.7039 in the window and 0.0179 outside. Multiplying the resulting black-emitter power by the hemispherical emissivity 0.9061 yields

$$0.9061\,(147.965\times0.7039+311.335\times0.0179)\approx99.4\ {\rm W/m^2},$$

about 2% too low. Emissivity and transmittance are both large near the zenith, so the average of their product exceeds the product of their averages. The angular integral has to be done on the product.

## The sine-squared rule

Let $x_i,w_i$ be the Gauss–Legendre nodes and weights on $[-1,1]$, and set

$$u_i=\frac{1+x_i}{2},\qquad \mu_i=\sqrt{1-u_i},\qquad W_i=\frac{w_i}{2}. \tag{3}$$

The power is approximated by $\sum_iW_i\,g(\mu_i)$, with $g$ the integrand of (1).

The nodes $x_i$ are the zeros of the Legendre polynomial $P_N$, and the weights integrate the interpolating polynomial through the nodes. A polynomial $f$ of degree at most $2N-1$ can be divided as $f=P_Nh+r$, with $h$ and $r$ of degree at most $N-1$. The integral of $P_Nh$ vanishes by orthogonality, and its Gauss sum vanishes because $P_N(x_i)=0$. The remainder $r$ is its own interpolant. The rule is therefore exact for polynomials in $\sin^2\theta$ up to degree $2N-1$.

For $N=4$ and $T_s=T_a=300$ K the sum runs over four directions. Here $S$ is the sky exitance $\sum_bM_b(1-e^{-\tau_b/\mu})$, and $g=\varepsilon\,(459.300-S)$; both are in W/m².

| $\theta$ (deg) | $W$ | $\varepsilon$ | $S$ | $g$ |
|---|---|---|---|---|
| 15.278 | 0.17393 | 0.95838 | 325.154 | 128.563 |
| 35.062 | 0.32607 | 0.95529 | 335.440 | 118.323 |
| 54.938 | 0.32607 | 0.92826 | 353.158 | 98.527 |
| 74.722 | 0.17393 | 0.74887 | 390.030 | 51.875 |

In the first row, for instance, $0.95838\times(459.300-325.154)=128.563$. The weighted sum is

$$22.361+38.582+32.127+9.023=102.09\ {\rm W/m^2},$$

which is 0.35% above the converged value. Four directions are enough for many purposes. How the remaining error falls with $N$ is decided near the horizon.

## The emissivity near the horizon

For a smooth, thick half-space, $\varepsilon$ follows from matching fields at the surface. In units of the vacuum wavenumber, the normal wavevector component is $\mu$ outside and

$$q=\sqrt{m^2-\sin^2\theta}=\sqrt{m^2-1+\mu^2}$$

inside, with the root that decays into the material. Let $r$ and $t$ be the reflected and transmitted amplitudes of the tangential electric field (s polarisation) or tangential magnetic field (p polarisation). Continuity of that field and of its tangential partner gives

$$1+r=t,\qquad \mu(1-r)=y\,t,\qquad y_s=q,\quad y_p=q/m^2.$$

Eliminating $t$ yields $r=(\mu-y)/(\mu+y)$. What is not reflected is absorbed:

$$1-|r|^2=\frac{|\mu+y|^2-|\mu-y|^2}{|\mu+y|^2}=\frac{4\mu\,{\rm Re}\,y}{|\mu+y|^2}. \tag{4}$$

The emissivity is the mean of the two polarisations. As $\mu\to0$, $y$ tends to a nonzero constant $y_0$, and (4) becomes $4\mu\,{\rm Re}\,y_0/|y_0|^2=4\mu\,{\rm Re}(1/y_0)$. Averaging $1/y_0=1/q_0$ and $1/y_0=m^2/q_0$, with $q_0=\sqrt{m^2-1}$,

$$\varepsilon\simeq a_1\mu,\qquad a_1=2\,{\rm Re}\,\frac{1+m^2}{\sqrt{m^2-1}}. \tag{5}$$

For the chosen index $a_1=5.760$. The emissivity goes to zero at the horizon, which is harmless in itself. In the variable $u$, however, $\mu=\sqrt{1-u}$ and $d\mu/du=-1/(2\mu)$, so the slope is infinite at $u=1$. No polynomial in $u$ reproduces that behaviour. The change of variable that removed the angular weight has introduced a square root.

## The cost of the square root

Write $\mathcal E_N[f]$ for the Gauss sum minus the integral on $[-1,1]$. Consider first a pole outside the interval, $f=1/(z-x)$ with $z>1$. Its interpolant at the nodes is

$$p(x)=\frac{1-P_N(x)/P_N(z)}{z-x}.$$

The numerator vanishes at $x=z$, so $p$ is a polynomial of degree $N-1$, and $p=f$ wherever $P_N(x)=0$. The Gauss sum equals $\int p\,dx$, hence

$$\mathcal E_N\Big[\frac1{z-x}\Big]=-\frac{2Q_N(z)}{P_N(z)},\qquad Q_N(z)=\frac12\int_{-1}^1\frac{P_N(x)}{z-x}dx. \tag{6}$$

The square root is a superposition of such poles. For $w>0$, the substitution $a=wv^2$ gives $\int_0^\infty a^{-1/2}(w+a)^{-1}da=\pi/\sqrt w$. Multiplying by $w/\pi$ and using $w/(w+a)=1-a/(w+a)$,

$$\sqrt w=\frac1\pi\int_0^\infty\frac{da}{\sqrt a}\Big[1-\frac{a}{w+a}\Big].$$

Set $w=1-x$, so that $w+a=z-x$ with $z=1+a$. The constant 1 is integrated exactly, and (6) gives

$$\mathcal E_N[\sqrt{1-x}]=\frac2\pi\int_0^\infty\sqrt a\,\frac{Q_N(1+a)}{P_N(1+a)}\,da. \tag{7}$$

At large $N$ the ratio $Q_N/P_N$ is appreciable only near $z=1$. There both functions simplify. $P_N$ obeys Legendre's equation, and so does $Q_N$: the operator $L_z=\partial_z(1-z^2)\partial_z$ satisfies $L_z(z-x)^{-1}=L_x(z-x)^{-1}$, and two integrations by parts move $L_x$ onto $P_N$. With $z=\cosh\eta$ the equation reads

$$y''+\coth\eta\;y'=N(N+1)\,y .$$

For small $\eta$, $\coth\eta\simeq1/\eta$, and $N(N+1)=(N+\frac12)^2-\frac14$. In terms of $s=(N+\frac12)\eta$, the leading equation is $y''+y'/s=y$, the modified Bessel equation of order zero. Since $P_N(1)=1$ and $P_N$ is regular, $P_N\to I_0(s)$. Expanding (6) in powers of $1/z$, orthogonality removes all terms before $z^{-N-1}$ and the rest are non-negative, so $Q_N$ decreases with $z$ and contains no growing $I_0$. Near $z=1$ its integral behaves as $-\frac12\ln(z-1)\simeq-\ln\eta$, which matches $K_0(s)\simeq-\ln s$ with coefficient one. Thus $Q_N\to K_0(s)$.

In (7), $a=\cosh\eta-1\simeq\eta^2/2$, so $\sqrt a\,da\simeq\eta^2d\eta/\sqrt2$ and

$$\mathcal E_N[\sqrt{1-x}]\simeq\frac{\sqrt2}{\pi}\frac{J}{(N+\frac12)^3},\qquad J=\int_0^\infty s^2\frac{K_0(s)}{I_0(s)}ds=0.64689 .$$

Returning to $u$, $\sqrt{1-u}=\sqrt{1-x}/\sqrt2$ and $du=dx/2$ supply a factor $1/(2\sqrt2)$. The error for $\int_0^1\mu\,du$ is therefore $C/(N+\frac12)^3$ with $C=J/2\pi=0.10296$. It is positive: the rule overestimates.

Even powers of $\mu$ are polynomials in $u$ and cost nothing once $N$ is large enough. For $\mu^3$ the same argument uses $w^2/(w+a)=w-a+a^2/(w+a)$; the extra factor $a\sim N^{-2}$ gives an error of order $N^{-5}$. The linear term dominates at large $N$. For the hemispherical emissivity, $a_1C/(N+\frac12)^3$ predicts $9.66\times10^{-4}$ at $N=8$ and $1.73\times10^{-5}$ at $N=32$; the actual errors are $8.89\times10^{-4}$ and $1.72\times10^{-5}$.

## When the atmosphere restores smoothness

In the net power, the factor $e^{-\tau_b/\mu}$ vanishes faster than any power of $\mu$. Near the horizon every band looks black, and the bracket in (1) tends to $M(T_s)-M(T_a)$. The linear term of the integrand is $a_1\mu\,[M(T_s)-M(T_a)]$, which gives (2).

At equal temperatures the integrand is $\varepsilon\sum_bM_be^{-\tau_b/\mu}$. Each derivative in $u$ brings down powers of $1/\mu$, and the exponential suppresses them all, so every derivative vanishes at $u=1$. A surface as warm as the air exchanges no net heat with an opaque horizon, and the awkward part of the emissivity multiplies zero.

Such an integrand has an error that falls faster than any power. Gauss weights are positive and add up to the interval length, so the error is at most twice that length times the largest deviation from any polynomial of degree $2N-1$. Setting $x=\cos\phi$ turns a smooth function into a smooth periodic one. Integrating its cosine coefficients by parts $k$ times bounds them by a constant times $n^{-k}$, for any $k$, and the truncated cosine series is the required polynomial.

The fast regime begins once the nodes resolve the layer $\mu\lesssim\tau$. Setting $\eta=i\phi$ turns $I_0$ into $J_0$, whose first zero, 2.405, locates the node nearest the horizon at $\mu\simeq2.405/(2N)\approx1.2/N$. A thin band thus requires $N$ well above $1/\tau$. In the limit $\tau_b=0$ the band sends nothing back, its exitance drops out of the subtraction in (2), and the inverse-cube error returns even at equal temperatures.

In the example at 300 K the error shrinks by a factor of 3.5 between $N=8$ and $N=16$, then by 47 and by 94 over the next two doublings; an inverse cube would give about 8 each time. Single ratios can mislead, because the error changes sign as $N$ grows: it is positive at $N=4$, negative at 8 and 16, and positive at 32. The swings are slow, with sign changes after $N=6$, 26, 58, 103 and 160, so only a wide span of $N$ shows the trend. Between $N=16$ and $N=128$, both far from a sign change, the magnitude falls from $3.7\times10^{-3}$ to $9.2\times10^{-9}$ W/m², a factor of $4\times10^5$ where an inverse cube would give about 500.

## A colder emitter

Let the surface cool to 290 K under the same sky. Only the emitted term changes, by $M(290\,{\rm K})-M(300\,{\rm K})=-58.246$ W/m² times the hemispherical emissivity:

$$P(290\,{\rm K})=101.738-0.906088\times58.246=48.96\ {\rm W/m^2}.$$

Ten kelvin remove about half of the cooling power. A direct integration of Planck's law over wavelength and zenith angle gives the same powers at both temperatures, to the digits shown.

The quadrature errors combine in the same way. At $N=4$ the error at 300 K is $+0.354$ W/m², and the emissivity error contributes $-58.246\times5.03\times10^{-3}=-0.293$. The total, $+0.061$ W/m², is small through cancellation. At $N=16$ both parts are negative and the colder surface has three times the error of the warm one, $-1.12\times10^{-2}$ against $-3.7\times10^{-3}$ W/m². A small error at one low $N$ is therefore no evidence of convergence.

For larger $N$ the square root takes over. The numerator of (2) is $5.7596\times0.10296\times(-58.246)=-34.5$ W/m². At $N=64$ this predicts $-1.29\times10^{-4}$ W/m², which is the error found. At $N=256$ prediction and error are $-2.047\times10^{-6}$ and $-2.046\times10^{-6}$ W/m².

## Moving the nodes to the cosine

The square root came from the variable, so the variable should change. With $du\to2\mu\,d\mu$,

$$P=\int_0^1 2\mu\,g(\mu)\,d\mu\simeq\sum_i w_i\mu_i\,g(\mu_i),\qquad \mu_i=\frac{1+x_i}{2}. \tag{8}$$

The interval contributes $w_i/2$ and the angular weight $2\mu_i$, hence $w_i\mu_i$. The number of evaluations is unchanged.

In $\mu$, the emissivity (4) is analytic on $0\le\mu\le1$: $q$ is a smooth function of $\mu^2$, and for this index ${\rm Re}\,y>0$, so the denominator has no zero there. With $x=\cos\phi$ the function is analytic in a strip around the real $\phi$ axis. Shifting the integration path for the cosine coefficients into the strip makes them decay geometrically, and the Gauss error with them. The emissivity error drops from $1.4\times10^{-4}$ at $N=4$ to $5.8\times10^{-9}$ at $N=8$, and is at rounding level by $N=16$.

The net power converges more slowly than that. The function $e^{-\tau/\mu}$ has all its one-sided derivatives equal to zero at $\mu=0$ without being zero itself, so it is smooth but not analytic there. Its error falls faster than any power, but the argument for geometric decay does not apply. At 290 K the errors in W/m² are:

| $N$ | nodes in $u$ | nodes in $\mu$ |
|---|---|---|
| 4 | $6.1\times10^{-2}$ | $1.1\times10^{-1}$ |
| 8 | $-6.5\times10^{-2}$ | $-2.1\times10^{-3}$ |
| 16 | $-1.1\times10^{-2}$ | $-1.0\times10^{-5}$ |
| 32 | $-9.2\times10^{-4}$ | $2.4\times10^{-9}$ |

At $N=4$ the sine-squared rule is ahead through the cancellation found above. At the tabulated $N$ from 8 on, the cosine rule is better by a widening margin. At 300 K it also has the smaller error at each value tried, $N=4$, 8, 16, 32 and 64.

## Choosing between the rules

Eight nodes in $u$ leave an error of 0.13% of the power at 290 K, less than the uncertainty to be expected from a two-band sky. The sine-squared rule is then sufficient, and its nodes have a direct meaning as samples of projected solid angle. If small differences between designs matter and the emissivity varies smoothly with angle, (8) is the better choice once $N$ is not too small: in the example it gives more accuracy for the same work at both temperatures at $N=8$, 16 and 32. The advantage concerns the horizon only. When a thick coating produces angular interference fringes, resolving them sets the error until $N$ is large, and the order of the rules can reverse. For a film of index $1.5+0.005i$, ten wavelengths thick, on a metal of index $13+54i$, nodes in $u$ give the smaller error at 290 K for $N=8$, 16, 32 and 64. For multilayers, convergence has to be tested case by case.

Two extensions alter the grazing analysis. If the index depends on wavelength, the numerator of (2) becomes $C\int a_1(\lambda)\,\pi[B_\lambda(T_s)-B_\lambda(T_a)]\,d\lambda$, because the quadrature is linear in the integrand. It still vanishes at equal temperatures, wavelength by wavelength.

If the air temperature varies with height, let $B(t)$ be the source at vertical optical depth $t$ above the surface. Near the horizon the sky radiance is

$$\int_0^\infty B(t)\,e^{-t/\mu}\,\frac{dt}{\mu}=B(0)+\mu B'(0)+\mu^2B''(0)+\dots,$$

apart from exponentially small terms. The temperature that must match $T_s$ is that of the air touching the surface. Even then the integrand starts at $\mu^2$, which is harmless in $u$, and generally continues with $\mu^3$, so the sine-squared rule returns to a power law, now of order $N^{-5}$. Nodes in $\mu$ avoid this loss as well, since integer powers of $\mu$ are polynomials there.

## Computed results

```
complex index m: 1.5 + 0.1i
air temperature: 300 K; cold emitter: 290 K
window: 8 to 13 micrometre
zenith optical depth: window 0.2, elsewhere 3.0
zenith transmittance: window 0.8187, elsewhere 0.0498
hemispherical transmittance 2*E3: window 0.7039, elsewhere 0.0179
M(300 K): 459.300 W/m^2
M(290 K): 401.055 W/m^2
M(290 K)-M(300 K): -58.246 W/m^2
window exitance at 300 K: 147.965 W/m^2
exitance outside window at 300 K: 311.335 W/m^2
normal emissivity: 0.95847
hemispherical emissivity: 0.906088
grazing slope a1: 5.7596
Bessel integral: 0.64689; C: 0.10296
four u nodes, emitter at 300 K; sky and net in W/m^2
u, theta/deg, weight, emissivity, sky exitance, net integrand
0.06943 15.278 0.17393 0.95838 325.154 128.563
0.33001 35.062 0.32607 0.95529 335.440 118.323
0.66999 54.938 0.32607 0.92826 353.158 98.527
0.93057 74.722 0.17393 0.74887 390.030 51.875
four-node sum at 300 K: 102.0918 W/m^2
converged cooling power at 300 K: 101.73811 W/m^2
direct angle-wavelength integral: 101.73811 W/m^2
converged cooling power at 290 K: 48.96256 W/m^2
direct angle-wavelength integral: 48.96256 W/m^2
hemispherical emissivity error: N, u rule, a1*C/(N+1/2)^3, mu rule
4 5.03e-03 6.51e-03 -1.4e-04
8 8.89e-04 9.66e-04 -5.8e-09
16 1.29e-04 1.32e-04 -6.7e-16
32 1.72e-05 1.73e-05 -6.7e-16
power error in W/m^2: N, u 300 K, mu 300 K, u 290 K, mu 290 K
4 3.54e-01 9.94e-02 6.10e-02 1.07e-01
8 -1.31e-02 -2.11e-03 -6.49e-02 -2.11e-03
16 -3.71e-03 -9.99e-06 -1.12e-02 -9.99e-06
32 7.97e-05 2.39e-09 -9.20e-04 2.39e-09
64 -8.47e-07 2.27e-13 -1.29e-04 2.49e-13
128 9.20e-09 -3.55e-13 -1.63e-05 -3.62e-13
u rule, 290 K, N=256: error -2.046e-06, law -2.047e-06 W/m^2
u rule, 300 K, worst error N=16-23: 3.71e-03 W/m^2
u rule, 300 K, worst error N=128-135: 9.20e-09 W/m^2
```
